# Cation transport number of a dense anodic film from marker depth

A calculation of anodic film growth has to decide, at each increment of charge, how much new oxide to place at the outer surface and how much at the metal. The cation transport number $t_+$, together with any loss of metal to the electrolyte, sets that division. It can be found from the depth of an inert marker, but the value depends on how the depth is read. In the example below, the ratio of final marker depth to final thickness gives 0.400, while the full balance gives 0.431. Over that run the difference amounts to about 6 nm of oxide assigned to the wrong interface.

## Setting and assumptions

A metal M carries a film of its oxide $\mathrm{M_2O}_z$, with cations of charge $+z$ and oxygen anions of charge $-2$. All amounts are per unit area of a flat film. Depths are measured inward from the current outer surface, where the oxide meets the electrolyte.

During anodizing the film thickness goes from $L_0$ to $L$, and the marker depth goes from $d_0$ to $d$. The ionic charge passed is $q>0$. Of this, $q_+$ is carried by cations moving outward and $q_-$ by anions moving inward. A negative ion moving inward carries positive charge outward, so both parts are positive and they add:

$$q=q_++q_-,\qquad t_+=\frac{q_+}{q},\qquad t_-=\frac{q_-}{q}=1-t_+ .$$

Some metal may end up in the electrolyte, either because arriving cations are ejected directly or because finished oxide dissolves. If $n_{\rm loss}$ moles of metal are lost, the lost share is

$$s=\frac{zF\,n_{\rm loss}}{q},$$

where $F$ is the Faraday constant. Thus $s$ expresses an amount of metal as a share of the charge, whatever the route of loss.

The assumptions are these.

- **A1.** The oxide is compact and stoichiometric, with uniform density $\rho$. Ions in transit are a negligible part of it.
- **A2.** Oxide forms at the two interfaces and not inside the film. Oxide may be removed at the outer surface.
- **A3.** The marker does not move relative to the surrounding oxide and does not disturb transport. It lies in the oxide from the start and is never uncovered.
- **A4.** M and O are the only mobile ions, and the metal dissolves no oxygen. Electronic and capacitive charge are negligible or have been subtracted from $q$.

The ionic charges are measured relative to the oxide. By A3 this is the same as measuring them relative to the marker.

## Theorem

Let $M$ be the molar mass of $\mathrm{M_2O}_z$, and let

$$\kappa=\frac{M}{2zF\rho}$$

be the thickness of oxide formed per unit areal charge when no metal is lost. Under A1 to A4,

$$\boxed{\,t_+=1-\frac{(L-d)-(L_0-d_0)}{\kappa q}\,}\tag{1}$$

and, if $0\le s<1$,

$$t_+=s+(1-s)\,r,\qquad r=\frac{d-d_0}{L-L_0}.\tag{2}$$

The final depth alone is therefore not sufficient in general. Both forms also need the final thickness and the initial state. Form (1) further needs the charge and the oxide density; form (2) needs the lost share.

## Three lemmas

**Lemma 1 (charge and thickness).** A charge $q$ without loss makes a thickness $\kappa q$ of oxide.

*Proof.* One formula unit contains two metal atoms, each of which gives up $z$ electrons. One mole of oxide therefore requires the charge $2zF$, and the charge $q$ makes $q/(2zF)$ moles per area. Their mass per area is $Mq/(2zF)$. Division by $\rho$ gives the thickness $Mq/(2zF\rho)=\kappa q$. ∎

**Lemma 2 (one transport number for the film).** The charges $q_+$ and $q_-$ are the same through every plane that is fixed in the oxide and lies within it throughout the run.

*Proof.* Take two such planes. By A2 no oxide forms between them, and by A1 the slab keeps its composition. The amount of metal in the slab is unchanged, so as many cations leave it as enter it. The same holds for the anions. Hence each ionic charge is the same at both planes. ∎

The marker plane is one of these planes. What is measured there is a property of the film and not of the particular depth chosen for the marker.

**Lemma 3 (growth on each side of the marker).** The oxide outboard of the marker and the oxide inboard of it change in thickness by

$$d-d_0=\kappa q\,(t_+-s),\tag{3}$$

$$(L-d)-(L_0-d_0)=\kappa q\,t_- .\tag{4}$$

*Proof of (3).* Count metal outboard of the marker. Cations carrying the charge $q_+=t_+q$ cross the marker plane, which brings in $t_+q/(zF)$ moles of metal. By the definition of $s$, the electrolyte takes away $sq/(zF)$ moles. The net gain is

$$\Delta n_{\rm M}=\frac{(t_+-s)\,q}{zF}.$$

Each mole of $\mathrm{M_2O}_z$ holds two moles of M and occupies the volume $M/\rho$. One mole of M therefore accounts for the volume $M/(2\rho)$, and

$$d-d_0=\frac{M}{2\rho}\,\frac{(t_+-s)\,q}{zF}=\frac{M}{2zF\rho}\,(t_+-s)\,q=\kappa q\,(t_+-s).$$

The matching oxygen comes from the electrolyte.

*Proof of (4).* Count oxygen inboard of the marker. Anions carrying the charge $q_-=t_-q$ cross the marker plane toward the metal. Each mole of $\mathrm{O^{2-}}$ carries $2F$, so $t_-q/(2F)$ moles of oxygen arrive. By A4 none of it enters the metal as dissolved oxygen, so all of it becomes oxide. Each mole of $\mathrm{M_2O}_z$ holds $z$ moles of O, so one mole of O accounts for the volume $M/(z\rho)$. Hence

$$(L-d)-(L_0-d_0)=\frac{M}{z\rho}\,\frac{t_-q}{2F}=\frac{M}{2zF\rho}\,t_-q=\kappa q\,t_- .$$

∎

The metal supply agrees with these balances. The metal gives up $q/(zF)$ moles of atoms. The part $t_+q/(zF)$ crosses the marker as cations, and the part $t_-q/(zF)$ stays on the inner side, bound by the arriving anions.

The loss $s$ appears in (3) but not in (4), because the electrolyte removes metal from the outboard side. This is why the inner growth is the more direct measure of transport.

## Proof of the theorem

Divide (4) by $\kappa q$ and use $t_+=1-t_-$. This gives (1).

For (2), add (3) and (4). On the left the marker depths cancel:

$$(d-d_0)+(L-d)-(L_0-d_0)=L-L_0 .$$

On the right, $t_+-s+t_-=1-s$. Therefore

$$L-L_0=\kappa q\,(1-s).\tag{5}$$

For $s<1$ this is positive, and (3) may be divided by it:

$$r=\frac{d-d_0}{L-L_0}=\frac{t_+-s}{1-s}.\tag{6}$$

Multiplication by $1-s$ and addition of $s$ gives (2). ∎

**Remark on the two forms.** Form (1) needs the charge and the density, but not the loss. Form (2) needs the loss, but not the absolute density, provided that the density is uniform. If $s$ is itself computed from (5), form (2) uses the same data as form (1) and is no independent confirmation. When $s$ comes from a chemical assay of the electrolyte, agreement of the two forms tests (5), and so the charge, density, thickness and loss taken together. It does not test the marker depths, which enter both forms through the same inner growth.

## Consequences and limits

**Corollary 1 (a lower bound).** If the film has grown thicker, $L>L_0$, but the loss is unknown, $r$ is a lower bound on $t_+$.

*Proof.* By (5), $L>L_0$ means $s<1$. From (6),

$$t_+-r=\frac{t_+(1-s)-(t_+-s)}{1-s}=\frac{s-st_+}{1-s}=\frac{s\,t_-}{1-s}\ge 0 .\tag{7}$$

∎

The bound is attained when $s=0$ or $t_-=0$. Physically, loss thins the outboard oxide and makes the cations appear less active than they are.

**Corollary 2 (when depth over thickness suffices).** An initially bare metal with the marker on its surface is treated as the limit of a vanishingly thin initial film that contains the marker, so $L_0=d_0=0$. If also $s=0$, form (2) becomes $t_+=d/L$.

The error of this ratio in other cases follows from (3) and (5). Write $d=d_0+\kappa q(t_+-s)$ and $L=L_0+\kappa q(1-s)$. Then

$$d-t_+L=d_0-t_+L_0+\kappa q\,\bigl(t_+-s-t_++st_+\bigr),$$

and the bracket equals $-s(1-t_+)=-st_-$. Hence

$$\frac dL-t_+=\frac{d_0-t_+L_0-\kappa q\,s\,t_-}{L}.\tag{8}$$

The first two terms in the numerator come from the old film. They cancel if the marker happened to start at the fractional depth $t_+$. The last term comes from loss and is never positive. The two contributions can reinforce or oppose each other.

**Corollary 3 (strong loss and constant thickness).** If $s>t_+$, equation (3) gives $d<d_0$: the marker comes nearer the surface although cations move outward past it. Both forms remain valid while the marker stays covered and $s<1$.

At $s=1$ growth and loss balance, so $L=L_0$ and $r$ is undefined. Form (1) still holds and reduces to

$$t_-=\frac{d_0-d}{\kappa q}.$$

This is the case of a passive film of constant thickness. New oxide at the metal replaces what is lost outside, and the marker is carried toward the electrolyte. It is uncovered when $\kappa q\,t_-=d_0$, after which its position no longer gives the transport number.

**Remark on a varying transport number.** If the instantaneous value $t_+(q')$ changes as the charge $q'$ accumulates, the balances hold for each increment $dq'$. Their sum contains

$$\frac{q_+}{q}=\frac1q\int_0^q t_+(q')\,dq' .$$

The theorem then returns the charge-weighted mean. At constant ionic current this is also the time mean.

**Remark on a spread of markers.** The right side of (3) does not contain $d_0$. Markers at different initial depths are all shifted by the same amount, so the mean depth of a broad marker layer may be used. This requires the whole layer to lie in the oxide from the start and to stay covered.

## A test by counting ions

The balances were tested on a random-walk model of a growing stack of $\mathrm{M_2O_3}$ layers. In each run 1200 ions were injected, cations at the metal and anions at the outer surface. Each hop went forward with probability 0.8 and backward otherwise. Two cations arriving outside made one new layer, as did three anions arriving at the metal. The true $t_+$ was counted from ions crossing a fixed plane. That plane lay five layers inboard of the marker, except in the first case, where the thin initial film forced the two to coincide.

| Case | $s$ | counted $t_+$ | form (1) | form (2) | $r$ | $d/L$ |
|---|---|---|---|---|---|---|
| nearly bare, no loss | 0.000 | 0.517 | 0.517 | 0.517 | 0.517 | 0.517 |
| old film, ejection | 0.071 | 0.503 | 0.503 | 0.503 | 0.466 | 0.429 |
| share changes midway | 0.055 | 0.498 | 0.499 | 0.499 | 0.469 | 0.460 |
| strong dissolution | 0.432 | 0.257 | 0.258 | 0.256 | −0.311 | 0.150 |

In these runs, one per case, both forms agree with the count to 0.001 in the printed digits. Small differences are expected, because a few ions remain at the interfaces without partners to complete a layer; with other random sequences they reach 0.002 for form (2) in the fourth case. The model has A1 to A3 built in, so it tests the bookkeeping and not the assumptions.

In the third case the chance that an injected ion was a cation rose from 0.2 to 0.6 halfway through the injections, and the formulas returned the mean over the whole charge. In the fourth case the marker moved from a depth of 110 layers to 51 while the film grew from 150 to 340. The ratio $r$ is then negative. It is still a correct lower bound, but a useless estimate.

## Worked example: a barrier film on aluminium

The readings are chosen round numbers for a compact film grown in a near-neutral electrolyte. The film grows from $L_0=20$ nm to $L=200$ nm, and the marker depth goes from $d_0=5$ nm to $d=80$ nm. The ionic charge is 325 mC/cm². The density of amorphous alumina is taken as 3.1 g/cm³, a rough value.

For $\mathrm{Al_2O_3}$, $z=3$ and $M=101.96$ g/mol, so

$$\kappa=\frac{101.96}{6\times 96485\times 3.1}\ \frac{\rm cm^3}{\rm C}=0.568\ \text{nm per mC/cm}^2 .$$

Without loss the charge would have made $\kappa q=184.6$ nm of oxide. The two measured parts are

$$d-d_0=80-5=75\ \text{nm},$$

$$(L-d)-(L_0-d_0)=120-15=105\ \text{nm}.$$

Form (1) gives

$$t_+=1-\frac{105}{184.6}=0.431,\qquad t_-=0.569 .$$

From (5), the lost share is

$$s=1-\frac{180}{184.6}=0.025 .$$

This corresponds to 0.76 µg/cm² of aluminium in the electrolyte, which an assay could confirm or refute. The lower bound is $r=75/180=0.417$, and the simple ratio is $d/L=0.400$.

Equation (8) explains the shortfall of the simple ratio. The old film contributes $5-0.431\times20=-3.6$ nm to the numerator. The loss contributes $-4.6\times0.569=-2.6$ nm, where 4.6 nm is $\kappa q s$. Together, before rounding, they make $-6.3$ nm, and division by 200 nm gives $-0.031$.

### How well the number is known

Form (1) shows how errors enter. Increasing the final depth by $\delta$ lowers the inner growth by $\delta$ and raises $t_+$ by $\delta/(\kappa q)$. An assumed depth error of 3 nm therefore changes $t_+$ by 0.016. Since $\kappa$ varies as $1/\rho$, the deduced $t_-$ is proportional to $\rho$ when depths and thicknesses are measured as lengths, as assumed here. If they are converted from areal amounts of oxide with the same $\rho$, the density cancels from form (1). A density 3 % higher lowers $t_+$ by 0.017. If these two errors are independent, their root sum of squares is 0.024. With these errors alone, the result would be quoted as $t_+\approx0.43$, uncertain by about 0.02. A further independent error of 3 nm in the final thickness would raise the uncertainty to about 0.03, and the same error in each of $L_0$ and $d_0$ to about 0.04.

The lost share is less secure. The same 3 % rise in density turns it from 0.025 into −0.004. A negative value contradicts the assumption $s\ge0$, and here it means that charge and thickness alone do not distinguish the loss from zero. An assay would settle this. With $r$ fixed, (2) gives $\partial t_+/\partial s=1-r=0.583$, so an error of 0.01 in an assayed $s$ would shift $t_+$ by 0.006. With errors of 3 nm in the final depth and thickness as well, form (2) would be uncertain by about 0.02.

### Comparison with real films

Barrier films on aluminium are known to grow at both interfaces, with a cation transport number of roughly 0.4 under efficient growth. The example lies in that regime. Its assumed field of 8 MV/cm gives 160 V across the final film, below the rough breakdown value of 400 V taken for a dilute electrolyte.

Real films depart from A1 when species from the electrolyte enter the outer oxide. If the new outer oxide were 3 % lighter, the compact-equivalent values would be $s=0.037$ and $r=0.409$. Without such a correction $r$ is no longer a safe lower bound: for $t_+=0.400$, $s=0$ and an outer oxide 3 % lighter, the measured lengths give $r=0.407$. Form (1) would still give 0.431, because it uses the inner growth, provided that the incorporated species stay outboard of the marker. If phosphate carried 2 % of the anion charge across the marker and formed $\mathrm{AlPO_4}$ of rough density 2.6 g/cm³, form (1) would read about 0.02 too low. This form does depend on A3. If the marker had itself drifted outward by 4 nm, correcting for the drift would raise $t_+$ by 0.022.

The other effects are smaller for these numbers. At 5 mA/cm² the run takes 65 s. An electronic leakage of 10 µA/cm² is 0.2 % of the current and lowers the deduced $t_+$ by 0.001 when it is subtracted. The capacitive charge is 6.4 µC/cm², a fraction $2\times10^{-5}$ of the total. The strain estimated from the electrostatic pressure alone is $2\times10^{-4}$, or about 0.04 nm in the final film.

Heating reaches 0.80 W/cm² at the end of growth. With a rough heat-transfer coefficient of 1000 W/(m² K), which presumes a stirred bath, the specimen would be about 8 K above the bath. Natural convection alone gives roughly half that coefficient and a steady rise near 15 K. The balances do not say how $t_+$ responds to this warming; any change during the run is contained in the charge-weighted mean.

The theorem does not cover porous films grown in acids that attack the oxide. There the outer surface is not flat, the loss varies from place to place, and a single marker depth does not describe the growth. The main inputs and results of the worked example are listed in the numerical output.

## Values computed for the example and the checks

```
Ion-by-ion model (layers; t+ counted, by charge, by loss; r; d/L)
 nearly bare, no loss: L 2->360, d 1->186, s=0.000
   t+ 0.517, 0.517, 0.517; r=0.517; d/L=0.517
 old film, ejection: L 40->375, d 5->161, s=0.071
   t+ 0.503, 0.503, 0.503; r=0.466; d/L=0.429
 share changes midway: L 40->383, d 15->176, s=0.055
   t+ 0.498, 0.499, 0.499; r=0.469; d/L=0.460
 strong dissolution: L 150->340, d 110->51, s=0.432
   t+ 0.257, 0.258, 0.256; r=-0.311; d/L=0.150
Worked example: barrier film on aluminium
 film thickness start, end: 20, 200 nm
 marker depth start, end: 5, 80 nm
 charge: 325 mC/cm2; oxide density (rough): 3.1 g/cm3
 molar mass Al2O3: 101.96 g/mol
 kappa: 0.5681 nm per mC/cm2
 lossless growth kappa*q: 184.6 nm
 outer growth: 75 nm; inner growth: 105 nm
 lost share s: 0.0252; dissolved Al: 0.76 ug/cm2
 t+ = 0.431; t- = 0.569
 lower bound r = 0.417; simple ratio d/L = 0.400
Neglected effects (rough or assumed inputs)
 depth reading +3 nm: t+ changes by +0.016
 undoing an outward marker drift of 4 nm: +0.022
 density +3 %: t+ -0.017, s becomes -0.0041
 new outer oxide 3 % lighter: s=0.0374, r=0.409
 current 5 mA/cm2, growth time 65 s
 leakage 10 uA/cm2 (0.2 %): t+ -0.0011
 field 8 MV/cm, relative permittivity 9
 capacitive charge 6.4 uC/cm2, share 2.0e-05
 electrostrictive strain 2.1e-04 (modulus 120 GPa)
 final voltage 160 V; rough breakdown 400 V
 peak heating 0.80 W/cm2; drop across film 1.1e-03 K
 specimen above bath 8 K (h = 1000 W/m2K)
```
